# Dynamical quadrupoles and the direction-dependent limit of electron-phonon coupling: verification in Python

```python
# RESULT UNDER TEST (atomic units unless a unit is named)
# A phonon of wavevector q moves atom s by u_s exp(i q.(R+tau_s)). The macroscopic
# potential energy felt by an electron is, for small q,
#   phi = (4 pi/Omega) sum_s [ i q.Z_s.u_s + (1/2) q.Q_s(u_s).q ] / (q.eps.q)
# Z: Born charge, Q: dynamical quadrupole, eps: clamped-ion dielectric tensor,
# Omega: cell volume. The Q part stays finite but depends on the direction of q.
# One side of the tests is a plane-wave density-functional response calculation
# (LDA, local pseudopotential); the other side is the formula above.
import itertools
import numpy as np
from scipy import constants as sc
from pyscf.dft import libxc

PI = np.pi
HA_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
A = 10.26                                  # cubic lattice constant, bohr
OMEGA = A**3 / 4
RECIP = 2*PI/A*np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
TAU = A*np.array([[0, 0, 0], [0.25, 0.25, 0.25]])
ALPHA, V1, V2 = 0.6102, 3.042, -1.372      # local silicon pseudopotential
NG = 15                                    # points per axis of the Fourier grid
NTOT = NG**3
axis = np.rint(np.fft.fftfreq(NG, 1/NG)).astype(int)
MILLER = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
GALL = MILLER @ RECIP


def flat(m):
    m = m % NG
    return (m[..., 0]*NG + m[..., 1])*NG + m[..., 2]


def ion_parts(k2, charge):
    """Short-range potential and Gaussian-smeared ionic charge at |K|^2 = k2."""
    g = np.exp(-k2/(4*ALPHA))
    local = (PI/ALPHA)**1.5*g*(V1 + V2*(1.5/ALPHA - k2/(4*ALPHA**2)))
    return local, charge*g


def coulomb(k2):
    """4 pi/K^2 with the first (macroscopic) element left out."""
    out = np.zeros(len(k2))
    out[1:] = 4*PI/k2[1:]
    return out


def special_points(m):
    """Cubic-symmetric mesh of 4 m^3 points, reduced by time reversal."""
    def fold(j):
        j = np.array(j)
        if j[0] < 0:
            j = j + 2*m
        j[1:] = (j[1:] + 2*m) % (4*m) - 2*m
        return tuple(int(x) for x in j)
    count = {}
    odd = range(-2*m + 1, 2*m, 2)
    for j in itertools.product(odd, repeat=3):
        if j[0] > 0:
            key = min(j, fold([-x for x in j]))
            count[key] = count.get(key, 0) + 1
    total = sum(count.values())
    return [(np.array(j)/(2*m)*2*PI/A, c/total) for j, c in count.items()]


class Crystal:
    def __init__(self, m, ecut, gmax, charges=(4.0, 4.0), tau=TAU, start=None):
        self.ecut, self.charges, self.tau = ecut, charges, tau
        self.S = np.where(np.linalg.norm(GALL, axis=1) < gmax)[0]
        self.mS, self.GS = MILLER[self.S], GALL[self.S]
        self.mesh = self.make_mesh(m)
        g2 = (self.GS**2).sum(1)
        self.coul = coulomb(g2)
        self.vion = np.zeros(len(g2), complex)
        guess = np.zeros(len(g2), complex)
        for z, t in zip(charges, tau):
            local, zg = ion_parts(g2, z)
            phase = np.exp(-1j*self.GS @ t)/OMEGA
            self.vion += phase*(local - self.coul*zg)
            guess += phase*z*np.exp(-g2/(4*0.25))
        self.vion[0] = 0
        self.solve_ground_state(self.effective(guess) if start is None else start)

    def basis(self, k):
        b = np.where(((k + GALL)**2).sum(1)/2 < self.ecut)[0]
        mb = MILLER[b]
        return dict(k=k, b=b, diff=flat(mb[:, None] - mb[None]),
                    minus=flat(mb[:, None] - self.mS[None]),
                    plus=flat(mb[:, None] + self.mS[None]))

    def make_mesh(self, m):
        return [(self.basis(k), w) for k, w in special_points(m)]

    def effective(self, n_s):
        table = np.zeros(NTOT, complex)
        table[self.S] = n_s
        n_r = np.fft.ifftn(table.reshape(NG, NG, NG)).real.ravel()*NTOT
        n_r = np.maximum(n_r, 1e-6)
        _, vxc, fxc, _ = libxc.eval_xc("lda,vwn", n_r, spin=0, deriv=2)
        to_g = lambda f: np.fft.fftn(np.asarray(f).reshape(NG, NG, NG)).ravel()/NTOT
        self.fxc = to_g(fxc[0])
        return self.vion + self.coul*n_s + to_g(vxc[0])[self.S]

    def states(self, bs, k):
        h = self.V[bs["diff"]].copy()
        i = np.arange(len(h))
        h[i, i] += ((k + GALL[bs["b"]])**2).sum(1)/2
        return np.linalg.eigh(h)

    def solve_ground_state(self, v):
        xs, rs = [], []
        for _ in range(60):
            self.V = np.zeros(NTOT, complex)
            self.V[self.S] = v
            n = np.zeros(NTOT, complex)
            for bs, w in self.mesh:
                c = self.states(bs, bs["k"])[1][:, :4]
                d, idx = (c @ c.conj().T).ravel(), bs["diff"].ravel()
                n += 2*w/OMEGA*(np.bincount(idx, d.real, NTOT)
                                + 1j*np.bincount(idx, d.imag, NTOT))
            r = self.effective(n[self.S]) - v
            if abs(r).max() < 1e-8:
                self.v = v
                return
            xs, rs = (xs + [v])[-8:], (rs + [r])[-8:]
            new = v + 0.6*r
            if len(xs) > 1:
                dx = np.array([v - x for x in xs[:-1]])
                dr = np.array([r - y for y in rs[:-1]])
                lhs = np.hstack([dr.real, dr.imag]).T
                c = np.linalg.lstsq(lhs, np.hstack([r.real, r.imag]), rcond=1e-10)[0]
                new = new - c @ (dx + 0.6*dr)
            v = new
        raise AssertionError("self-consistency not reached")

    def response(self, q, mesh=None):
        """Linear response to all six atomic displacements (atom-major order)."""
        ns = len(self.S)
        chi = np.zeros((ns, ns), complex)
        for bs, w in (mesh or self.mesh):
            em, cm = self.states(bs, bs["k"] - q/2)
            ep, cp = self.states(bs, bs["k"] + q/2)
            rows = []
            for v in range(4):
                t = np.zeros(NTOT, complex)
                t[bs["b"]] = cm[:, v]
                x = cp[:, 4:].conj().T @ t[bs["minus"]]
                rows.append(x/np.sqrt(ep[4:] - em[v])[:, None])
                t[bs["b"]] = cp[:, v].conj()
                x = cm[:, 4:].T @ t[bs["plus"]]
                rows.append(x/np.sqrt(em[4:] - ep[v])[:, None])
            x = np.vstack(rows)
            chi -= 2*w/OMEGA*(x.conj().T @ x)
        kvec = q + self.GS
        k2 = (kvec**2).sum(1)
        coul = coulomb(k2)
        kernel = np.diag(coul) + self.fxc[flat(self.mS[:, None] - self.mS[None])]
        vbar, nion = [], []
        for z, t in zip(self.charges, self.tau):
            local, zg = ion_parts(k2, z)
            phase = np.exp(-1j*self.GS @ t)/OMEGA
            for a in range(3):
                vbar.append(phase*(local - coul*zg)*(-1j*kvec[:, a]))
                nion.append(-phase[0]*zg[0]*(-1j*q[a]))
        vbar, nion = np.array(vbar).T, np.array(nion)
        unit = np.eye(ns)
        sol = np.linalg.solve(unit - kernel @ chi, np.column_stack([vbar, unit[:, 0]]))
        out = dict(Vbar=sol[:, :6], W=sol[:, 6])
        q2 = q @ q
        if q2 == 0:
            return out
        out["N"] = chi[0] @ out["Vbar"] + nion
        out["eps"] = (1 - 4*PI/q2*(chi[0] @ out["W"])).real
        out["phi_split"] = 4*PI/q2*out["N"]/out["eps"]
        # The same problem solved without separating the macroscopic field.
        kernel[0, 0] += 4*PI/q2
        vfull = vbar.copy()
        vfull[0] += 4*PI/q2*nion
        out["V"] = np.linalg.solve(unit - kernel @ chi, vfull)
        out["phi"] = 4*PI/q2*(chi[0] @ out["V"] + nion)
        return out

    def matrix_element(self, k, q, vec, band=4):
        bs = self.basis(k)
        t = np.zeros(NTOT, complex)
        t[self.S] = vec
        left = self.states(bs, k + q/2)[1][:, band]
        right = self.states(bs, k - q/2)[1][:, band]
        return left.conj() @ t[bs["diff"]] @ right


def unit_vector(*v):
    return np.array(v, float)/np.linalg.norm(v)


def optical(columns):
    """Atoms 1 and 2 moved by +u and -u."""
    return columns[..., :3] - columns[..., 3:]


D110, D111, D123, D100 = (unit_vector(*d) for d in
                          [(1, 1, 0), (1, 1, 1), (1, 2, 3), (1, 0, 0)])
Q0 = 0.01                                  # small wavevector, 1/bohr
ECUT, GMAX = 3.0, 3.1


def quadrupole(r, atom=0):
    return 2*OMEGA*r["N"][3*atom + 2].real/Q0**2


def born_charge(r, atom=0):
    return OMEGA*r["N"][3*atom].imag/(Q0*D110[0])


# ---- response code against real displacements of an atom
coarse = Crystal(2, ECUT, GMAX)
zero = coarse.response(np.zeros(3))
h = 0.01
moved = []
for sign in (1, -1):
    tau = TAU.copy()
    tau[0, 2] += sign*h
    moved.append(Crystal(2, ECUT, GMAX, tau=tau, start=coarse.v).v)
finite = (moved[0] - moved[1])/(2*h)
fd_error = np.linalg.norm(finite - zero["Vbar"][:, 2])/np.linalg.norm(finite)
assert fd_error < 2e-3, fd_error

# ---- symmetry of the analytic coupling: absent in the Delta valley, present at L
k_delta = 2*PI/A*np.array([0.85, 0, 0])
k_l = 2*PI/A*np.array([0.5, 0.5, 0.5])
still = np.zeros(3)
opt0 = optical(zero["Vbar"])
at_delta = max(abs(coarse.matrix_element(k_delta, still, opt0[:, a])) for a in range(3))
at_l = abs(coarse.matrix_element(k_l, still, opt0[:, 2]))
assert at_l > 2e-3 and at_delta < 0.02*at_l, (at_delta, at_l)

# ---- polar model: constants from [110] must predict [123]
polar = Crystal(2, ECUT, GMAX, charges=(4.5, 3.5))
pa = polar.response(Q0*D110)
pb = polar.response(Q0*D123)
pc = polar.response(Q0/2*D123)
zp = [born_charge(pa, s) for s in (0, 1)]
qp = [quadrupole(pa, s) for s in (0, 1)]
u = np.array([0.3, -0.5, 0.8])
phi_b, phi_c = optical(pb["phi"]) @ u, optical(pc["phi"]) @ u
pair = D123[1]*D123[2]*u[0] + D123[0]*D123[2]*u[1] + D123[0]*D123[1]*u[2]
pred_dip = 4*PI/(OMEGA*pa["eps"])*(zp[0] - zp[1])*(D123 @ u)/Q0
pred_quad = 4*PI/(OMEGA*pa["eps"])*(qp[0] - qp[1])*pair
assert abs(phi_b.imag/pred_dip - 1) < 0.02, (phi_b, pred_dip)
assert abs(phi_b.real/pred_quad - 1) < 0.02, (phi_b, pred_quad)
assert abs(phi_c.imag/phi_b.imag - 2) < 0.04
assert abs(phi_c.real/phi_b.real - 1) < 0.02
split = pb["Vbar"] + np.outer(pb["W"], pb["phi_split"])
assert np.linalg.norm(split - pb["V"]) < 1e-6*np.linalg.norm(pb["V"])
e0 = np.eye(len(polar.S))[0]
field_b, field_c = (np.linalg.norm(r["W"] - e0) for r in (pb, pc))
assert abs(field_b/field_c - 2) < 0.2      # first order in q, next order remains
extra_b, extra_c = abs(phi_b)*field_b, abs(phi_c)*field_c
assert abs(extra_b/extra_c - 1) < 0.1
smooth = np.linalg.norm(pa["Vbar"] - pb["Vbar"])/np.linalg.norm(pa["Vbar"])
assert smooth < 0.1, smooth                # differs only at first order in q

# ---- silicon
si = Crystal(3, ECUT, GMAX)
r110 = si.response(Q0*D110)
r111 = si.response(Q0*D111)
r100 = coarse.response(Q0*D100)
rc = coarse.response(Q0*D110)
Q, eps = quadrupole(r110), r110["eps"]
DQ = 4*PI*Q/(OMEGA*eps)
assert abs(quadrupole(r110, 1)/Q + 1) < 0.01
assert np.allclose(optical(r111["phi"]).real, DQ*2/3, rtol=0.02, atol=0)
DQ_coarse = 4*PI*quadrupole(rc)/(OMEGA*rc["eps"])
assert np.max(abs(optical(r100["phi"]).real)) < 0.01*abs(DQ_coarse)
valley = abs(si.matrix_element(k_delta, Q0*D110, optical(r110["V"])[:, 2]))
assert abs(valley/abs(DQ) - 1) < 0.1, (valley, DQ)
dense = si.response(Q0*D110, si.make_mesh(4))
Q_dense = quadrupole(dense)
DQ_dense = 4*PI*Q_dense/(OMEGA*dense["eps"])
big = Crystal(2, 4.5, 3.9)
rbig = big.response(Q0*D110)
DQ_big = 4*PI*quadrupole(rbig)/(OMEGA*rbig["eps"])
bs_d, bs_g = si.basis(k_delta), si.basis(still)
gap = (si.states(bs_d, k_delta)[0][4] - si.states(bs_g, still)[0][3])*HA_EV

# ---- intravalley optical scattering of electrons in silicon
T, hw_ev, ml, mt = 300.0, 0.064, 0.92, 0.19   # rough typical values
mu_total, carriers, nonpar = 1400.0, 1e17, 0.5   # cm2/Vs, cm^-3, 1/eV
md, mc = (ml*mt*mt)**(1/3), 3/(1/ml + 2/mt)
kT = sc.k*T
hw = hw_ev*sc.e
omega = hw/sc.hbar
occ = 1/np.expm1(hw/kT)
rho = 2*28.0855*sc.atomic_mass/(OMEGA*BOHR**3)
D_si = abs(DQ)*HA_EV*sc.e/BOHR             # J/m
E = 1.5*kT
Ef = E + hw


def angular_mean(masses):
    """Mean of 4(x2y2+y2z2+z2x2) over q = k'-k on two energy surfaces."""
    c, wc = np.polynomial.legendre.leggauss(16)
    f = (np.arange(16) + 0.5)*2*PI/16
    s = np.sqrt(1 - c*c)
    n = np.stack([np.outer(s, np.cos(f)), np.outer(s, np.sin(f)),
                  np.outer(c, np.ones(16))], -1).reshape(-1, 3)
    w = np.repeat(wc, 16)/32
    root = np.sqrt(np.array(masses))
    d = np.sqrt(Ef)*n[:, None]*root - np.sqrt(E)*n[None]*root
    x = d**2/(d**2).sum(-1)[..., None]
    g = 4*(x[..., 0]*x[..., 1] + x[..., 1]*x[..., 2] + x[..., 2]*x[..., 0])
    return w @ g @ w


iso = angular_mean((1, 1, 1))
assert abs(iso - 0.8) < 0.004, iso
aniso = angular_mean((ml, mt, mt))


def rate(en):
    pre = 0.8*D_si**2*(md*sc.m_e)**1.5/(np.sqrt(2)*PI*sc.hbar**3*rho*omega)
    return pre*(occ*np.sqrt(en + hw) + (occ + 1)*np.sqrt(np.maximum(en - hw, 0)))


# Golden rule summed over final wavevectors with a narrow Gaussian for the delta.
sigma = 0.002*sc.e
kf = np.linspace(0, 2*np.sqrt(2*md*sc.m_e*Ef)/sc.hbar, 20001)
ek = (sc.hbar*kf)**2/(2*md*sc.m_e)
delta = np.exp(-(ek - Ef)**2/(2*sigma**2))/(sigma*np.sqrt(2*PI))
golden = PI*iso*D_si**2*occ/(rho*omega)*np.sum(kf**2*delta)*(kf[1] - kf[0])/(2*PI**2)
assert abs(golden/rate(E) - 1) < 0.01, (golden, rate(E))

x = np.linspace(1e-4, 40, 40001)
weight = x**1.5*np.exp(-x)
tau_mean = np.sum(weight/rate(x*kT))/np.sum(weight)
mu_quad = sc.e*tau_mean/(mc*sc.m_e)*1e4
share = 100*mu_total/mu_quad
q_typ = np.sqrt(2*md*sc.m_e*(E + Ef))/sc.hbar*BOHR
rt = si.response(q_typ*D110)
phi_typ = abs(optical(rt["phi"])[2])
full_typ = abs(si.matrix_element(k_delta, q_typ*D110, optical(rt["V"])[:, 2]))
q_screen2 = carriers*1e6*sc.e**2/(eps*sc.epsilon_0*kT)*BOHR**2
screen = (1 + q_screen2/q_typ**2)**-2
a_e = nonpar*Ef/sc.e
dos_factor = (1 + 2*a_e)*np.sqrt(1 + a_e)
n_c = 6*2*(md*sc.m_e*kT/(2*PI*sc.hbar**2))**1.5*1e-6
to_cm = HA_EV/(BOHR*100)/1e8               # Ha/bohr to 1e8 eV/cm

print(f"lattice constant {A:.2f} bohr; cell volume {OMEGA:.2f} bohr^3")
print(f"plane-wave cutoff {ECUT:.1f} Ha; response cutoff {GMAX:.1f} 1/bohr")
print(f"small wavevector {Q0:.3f} 1/bohr")
print(f"displaced-atom check, relative error {fd_error:.1e}")
print("POLAR MODEL, ion charges 4.5 and 3.5 e, coarse mesh")
print(f"Born charges {zp[0]:.3f}, {zp[1]:.3f} e")
print(f"quadrupoles {qp[0]:.3f}, {qp[1]:.3f} e bohr")
print(f"dielectric constant {pa['eps']:.3f}")
print("along [123], u1=-u2=(0.3,-0.5,0.8), in Ha/bohr:")
print(f"dipole part: direct {phi_b.imag:.5f}, formula {pred_dip:.5f}")
print(f"quadrupole part: direct {phi_b.real:.6f}, formula {pred_quad:.6f}")
print(f"at half q: dipole {phi_c.imag:.5f}, quadrupole {phi_c.real:.6f}")
print(f"dipole x local field (norm): {extra_b:.5f}; half q {extra_c:.5f}")
print(f"zero-field potential, [110] vs [123]: change {100*smooth:.2f} %")
print("SILICON, LDA, 108-point mesh")
print(f"gap, Gamma to 0.85 X: {gap:.3f} eV")
print(f"quadrupole Q {Q:.3f} e bohr; dielectric constant {eps:.3f}")
print(f"residual Born charge of one atom {born_charge(r110):.4f} e")
print(f"D_Q {DQ:.5f} Ha/bohr = {DQ*to_cm:.3f} x 1e8 eV/cm")
p111 = optical(r111["phi"]).real
print(f"[111], z mode: direct {p111[2]:.5f}, formula {DQ*2/3:.5f} Ha/bohr")
print(f"[110], z mode: direct {optical(r110['phi'])[2].real:.5f} Ha/bohr")
p100 = np.max(abs(optical(r100["phi"]).real))
print(f"[100], largest (coarse mesh): {p100:.1e} Ha/bohr")
print(f"analytic coupling (coarse mesh): Delta {at_delta:.1e}, L {at_l:.4f} Ha/bohr")
print(f"Delta-valley matrix element, small q: {valley:.5f} Ha/bohr")
print(f"256-point mesh: Q {Q_dense:.3f} e bohr, eps {dense['eps']:.3f}")
print(f"256-point mesh: D_Q {DQ_dense:.5f} Ha/bohr")
print(f"256-point mesh: residual Born charge {born_charge(dense):.4f} e")
print(f"32-point mesh: D_Q {DQ_coarse:.5f} Ha/bohr")
print(f"32 points, cutoffs 4.5 Ha, 3.9 1/bohr: D_Q {DQ_big:.5f} Ha/bohr")
print("ELECTRON SCATTERING IN SILICON")
print(f"T {T:.0f} K; phonon {hw_ev*1e3:.0f} meV; occupation {occ:.4f}")
print(f"masses: ml {ml}, mt {mt}, md {md:.4f}, mc {mc:.4f} m_e")
print(f"mass density {rho:.0f} kg/m^3")
print(f"electron energy {E/sc.e*1e3:.2f} meV; final {Ef/sc.e*1e3:.2f} meV")
print(f"rate: formula {rate(E):.3e}, summed {golden:.3e} 1/s")
print(f"mean relaxation time {tau_mean*1e12:.2f} ps")
print(f"mobility limit {mu_quad:.3e} cm2/Vs")
print(f"rough total mobility {mu_total:.0f} cm2/Vs; ratio {share:.3f} %")
print("SIZE OF NEGLECTED EFFECTS")
print(f"typical q {q_typ:.4f} 1/bohr = {q_typ/(BOHR*1e9):.3f} 1/nm")
print(f"there, macroscopic potential {phi_typ:.5f} Ha/bohr")
print(f"there, full matrix element {full_typ:.5f} Ha/bohr")
print(f"angular mean: isotropic {iso:.4f}, ellipsoid {aniso:.4f}")
print(f"nonparabolicity {nonpar} 1/eV: final-state factor {dos_factor:.3f}")
print(f"carriers {carriers:.0e} cm^-3: static screening factor {screen:.4f}")
print(f"carriers / effective density of states {carriers/n_c:.4f}")
print("tests ok")
```

Printed output:

```
lattice constant 10.26 bohr; cell volume 270.01 bohr^3
plane-wave cutoff 3.0 Ha; response cutoff 3.1 1/bohr
small wavevector 0.010 1/bohr
displaced-atom check, relative error 5.9e-05
POLAR MODEL, ion charges 4.5 and 3.5 e, coarse mesh
Born charges -1.873, 0.222 e
quadrupoles 18.997, -22.294 e bohr
dielectric constant 15.804
along [123], u1=-u2=(0.3,-0.5,0.8), in Ha/bohr:
dipole part: direct -0.28034, formula -0.28024
quadrupole part: direct 0.016524, formula 0.016502
at half q: dipole -0.56060, quadrupole 0.016529
dipole x local field (norm): 0.00128; half q 0.00127
zero-field potential, [110] vs [123]: change 0.93 %
SILICON, LDA, 108-point mesh
gap, Gamma to 0.85 X: 0.946 eV
quadrupole Q 15.792 e bohr; dielectric constant 12.346
residual Born charge of one atom -0.1883 e
D_Q 0.05953 Ha/bohr = 3.061 x 1e8 eV/cm
[111], z mode: direct 0.03974, formula 0.03969 Ha/bohr
[110], z mode: direct 0.05953 Ha/bohr
[100], largest (coarse mesh): 4.3e-15 Ha/bohr
analytic coupling (coarse mesh): Delta 4.5e-17, L 0.0216 Ha/bohr
Delta-valley matrix element, small q: 0.05951 Ha/bohr
256-point mesh: Q 13.751 e bohr, eps 11.096
256-point mesh: D_Q 0.05768 Ha/bohr
256-point mesh: residual Born charge -0.0326 e
32-point mesh: D_Q 0.06231 Ha/bohr
32 points, cutoffs 4.5 Ha, 3.9 1/bohr: D_Q 0.06619 Ha/bohr
ELECTRON SCATTERING IN SILICON
T 300 K; phonon 64 meV; occupation 0.0918
masses: ml 0.92, mt 0.19, md 0.3214, mc 0.2583 m_e
mass density 2331 kg/m^3
electron energy 38.78 meV; final 102.78 meV
rate: formula 3.042e+10, summed 3.042e+10 1/s
mean relaxation time 21.55 ps
mobility limit 1.467e+05 cm2/Vs
rough total mobility 1400 cm2/Vs; ratio 0.954 %
SIZE OF NEGLECTED EFFECTS
typical q 0.0578 1/bohr = 1.093 1/nm
there, macroscopic potential 0.05649 Ha/bohr
there, full matrix element 0.05592 Ha/bohr
angular mean: isotropic 0.8000, ellipsoid 0.7031
nonparabolicity 0.5 1/eV: final-state factor 1.131
carriers 1e+17 cm^-3: static screening factor 0.9906
carriers / effective density of states 0.0036
tests ok
```
